Student: The Gross-Pitaevskii equation in a box is supposed to be solved by the elliptic function sn. Substituting a guess doesn't tell me where it comes from, or whether other solutions have been missed. Can you derive it?

Lecturer: In two ways, once on the real line and once in the complex plane. First the problem. N particles of mass m are held between hard walls at x = 0 and x = L, with a contact repulsion of constant strength g > 0. For a twice differentiable ψ and a real chemical potential μ, the stationary Gross-Pitaevskii, or defocusing nonlinear Schrödinger, equation and its conditions are

−(ħ²/m)ψ″/2 + g|ψ|²ψ = μψ,   ψ(0) = ψ(L) = 0,   ∫₀ᴸ |ψ|² dx = N.   (1)

I use the modulus k, with 0 < k < 1. With Δ(t) = √[(1 − t²)(1 − k²t²)], the complete elliptic integrals are

K = ∫₀¹ dt/Δ,   E = ∫₀¹ (1 − k²t²) dt/Δ.

For 0 ≤ u ≤ K, sn(u, k) is the upper limit at which the integral of 1/Δ from 0 reaches the value u. It is continued along the real line by sn(K + u) = sn(K − u) and sn(−u) = −sn u. A prime on k, K or E marks the complement: k′ = √(1 − k²), K′ = K(k′), E′ = E(k′). On a function of position it marks a derivative.

The claim is that, up to a constant phase, the solutions of (1) are

ψ = A sn(bx, k),   b = 2jK/L,   j = 1, 2, 3, …,   (2)

μ = (ħ²/m)b²(1 + k²)/2,   gA² = ħ²b²k²/m,   (3)

Ng = 4j²ħ²K(K − E)/(mL).   (4)

Student: I object already. ψ is complex, and your answer is real.

Lecturer: For any given solution, g|ψ|² − μ is a real function of x, so the real and imaginary parts of ψ obey the same linear equation. The slope ψ′(0) cannot vanish, since zero value and zero slope would force ψ = 0 by the uniqueness theorem for initial value problems. Choose the constant phase to make that slope real and positive. The imaginary part then starts with zero value and zero slope, and vanishes throughout.

Now put ψ = ħf/√(mg) and λ = 2(m/ħ²)μ. The problem becomes

f″ = 2f³ − λf,   f(0) = f(L) = 0,   Ng = (ħ²/m) ∫₀ᴸ f² dx.   (5)

Both derivations start here.

First route: the first integral

Lecturer: Multiply the differential equation by 2f′ and integrate once:

(f′)² = f⁴ − λf² + C,   C = f′(0)² > 0.

The function rises from zero and has to come back, so it has a first maximum, f = a > 0, where the right side vanishes. That side is a quadratic in f² with one root a². The product of the roots is C, so the other root is positive too. Call it b², with b > 0. Then

(f′)² = (a² − f²)(b² − f²),   λ = a² + b².   (6)

Student: Nothing there says which root is the smaller. They could even coincide.

Lecturer: The slope is positive up to the first maximum, so f meets no root before a, and a ≤ b. If a = b, then λ = 2a², and the constant f = a solves the differential equation. Our solution would share its value and slope at the maximum and, by uniqueness, would be that constant, which contradicts f(0) = 0. So k = a/b lies strictly between 0 and 1.

Substitute f = at in (6). It becomes (t′)² = b²Δ², and on the rising stretch bx is the integral of 1/Δ from 0 to f/a. By the definition of sn,

f = bk sn(bx, k),   λ = b²(1 + k²).   (7)

Restoring the units gives A = ħbk/√(mg) and μ = (ħ²/m)λ/2, which are the two relations (3).

Student: You took a positive square root. That carries you to the first maximum and no further.

Lecturer: Symmetry does the rest. The differential equation is unchanged by reflecting x about any point, and by reversing the sign of f. Uniqueness then makes f even about each extremum and odd about each zero. These are the rules by which sn was continued, so (7) holds across the box. The zeros lie at the even multiples of K/b. The far wall has to be one of them, so bL = 2jK. That is (2), with j − 1 nodes inside the box.

For the norm, the box contains 2j quarter periods, each contributing equally. On one of them change the variable to t = sn u, and use the difference of the definitions of K and E:

k² ∫ sn²u du (from 0 to K) = ∫₀¹ k²t² dt/Δ = K − E.

Therefore

∫₀ᴸ f² dx = 2jb(K − E) = 4j²K(K − E)/L,

and multiplication by ħ²/m gives (4).

Student: But I am given N and g, and you have answered in terms of k. Could (4) have several roots, or none?

Lecturer: The integrands of K and of K − E both increase with k. The product K(K − E) tends to zero as k → 0. It grows without bound as k → 1, because K diverges while E → 1. So for each j and each Ng > 0 there is one root and no second one. Since we began with an arbitrary solution of (1), the list is complete.

Second route: a lattice of poles

Student: All of that hangs on the first integral. Suppose I forbid it.

Lecturer: Then I let x become a complex variable z and build a solution from its singularities. Suppose f has a pole with leading term R/wⁿ, where w is the displacement from the pole. The leading terms of f″ and 2f³ are n(n + 1)R/wⁿ⁺² and 2R³/w³ⁿ. They balance if n = 1 and R = ±1. So we want simple poles with residues ±1, kept off the real axis.

Choose a positive integer j and a number s > 0. Put ℓ = L/j and p = π/ℓ, and define

f(z) = p Σ 1/sin[pz − i(2n + 1)s],   (8)

with n running over all integers. The terms fall off as exp(−|2n + 1|s), so the sum converges uniformly on bounded closed sets that avoid the poles. The poles form a rectangular lattice, z = i(2n + 1)s/p plus any multiple of ℓ, and their residues alternate between +1 and −1 along the real direction.

Four properties follow from the sum. Shifting z by ℓ reverses the sign of each term, so f(z + ℓ) = −f(z). Shifting z by 2is/p relabels the terms, so 2is/p is a period. Pairing term n with term −1 − n shows that f is odd. The same two terms are complex conjugates for real z, so f is real on the real axis. Oddness gives f(0) = 0, and j shifts by ℓ give f(L) = 0.

Student: So it fits the walls. But a sum of terms has no reason to solve a nonlinear equation. The cube is full of cross terms.

Lecturer: We can control them all at one pole. Put w = z − is/p, and write σ for twice s. Then (8) is p Σ 1/sin(pw − inσ), which is odd in w, so

f = 1/w + γw + O(w³).

The term n = 0 contributes p²/6 to γ. Differentiating the others at w = 0, each pair ±n contributes 2p² cosh(nσ)/sinh²(nσ). Now form the residual D = f″ − 2f³ + λf. Since f″ = 2/w³ + O(w) and 2f³ = 2/w³ + 6γ/w + O(w),

D = (λ − 6γ)/w + O(w).

Choose λ = 6γ, that is,

λ = p²[1 + 12 Σ cosh(nσ)/sinh²(nσ)],   n = 1, 2, 3, ….   (9)

Then D is regular at this pole and vanishes there. Every other pole is reached by shifts that leave D unchanged or reverse its sign, so D has no poles at all. It is an entire function with periods 2ℓ and 2is/p, and hence bounded. By Liouville's theorem it is constant, and the constant is zero. So (8) solves the differential equation, cross terms included.

Student: And the norm? You can no longer change the variable from x to f.

Lecturer: I use orthogonality. For y > 0, the geometric series gives

1/sin(px − iy) + 1/sin(px + iy) = 4 Σ exp(−ry) sin(rpx),

where, here and below, r runs over the positive odd integers. Summing over y = s, 3s, 5s, … is another geometric series, with the result

f(x) = 2p Σ sin(rpx)/sinh(rs).   (10)

These sines are orthogonal on the box, each with squared norm L/2. Parseval's theorem gives

∫₀ᴸ f² dx = 2p²L S,   S = Σ 1/sinh²(rs).   (11)

S falls steadily from infinity to zero as s increases, so Ng fixes s. Equations (9) to (11) give the profile, the chemical potential and the particle number with no elliptic integral in them.

Student: Then you haven't derived the claim. I see no sn, no K and no E.

Lecturer: They come from Jacobi's theory of these functions, with no appeal to the first route. The ratio K′/K falls steadily from infinity to zero as k goes from 0 to 1, so I can define k and b by

s = (π/2)K′/K,   b = (2/ℓ)K = 2jK/L.

This makes s/p = K′/b. In the complex plane sn is meromorphic, changes sign under a shift by twice K and has the period 2iK′. Its poles are iK′ and the translates of that point by these shifts. It also satisfies

sn(u + iK′) = 1/(k sn u),   sn u = u − (1 + k²)u³/6 + ….

So bk sn(bz, k) has the same poles and shift rules as (8), and near z = is/p it equals

b/sn(bw) = 1/w + b²(1 + k²)w/6 + ….

Its difference from (8) is entire, doubly periodic and zero at w = 0. Liouville's theorem gives f = bk sn(bz, k). Comparing the coefficients of w gives λ = 6γ = b²(1 + k²). We have recovered (2) and (3).

Student: That leaves the sum S. If you evaluate it by integrating sn², you are back on the first route.

Lecturer: I take it from a theta function. With the nome q = exp(−σ), the theta constant θ₄ has a product form and a closed form, the identities of Gauss and Jacobi:

θ₄ = Π (1 − qⁿ)/(1 + qⁿ) = √(2k′K/π),   n = 1, 2, 3, ….

The logarithm of the nth factor is −2 Σ qⁿʳ/r. Summing over n first gives

ln θ₄ = −Σ [coth(rs) − 1]/r,   so   d(ln θ₄)/ds = S.

For the closed form, use the derivative dK/dk = (E − k′²K)/(kk′²). It gives

d(ln θ₄)/dk = −(K − E)/(2kk′²K).

The same derivative applied to K and K′, with Legendre's relation EK′ + E′K − KK′ = π/2, gives

ds/dk = −π²/(4kk′²K²).

Dividing one by the other, S = (2/π²)K(K − E). Insert this in (11) with p = jπ/L. The integral of f² is 4j²K(K − E)/L, which is (4) again.

The two limits

Student: If I switch off the repulsion, I should get the states of a free particle in a box. Yet your amplitude is proportional to k, which goes to zero.

Lecturer: It is proportional to k/√g, and g goes to zero too. Expanding the integrands for small k gives K = (π/2)(1 + k²/4 + …) and K − E = πk²/4 + …. To leading order (4) reads Ng = (ħ²/m)p²Lk²/2, and then (3) gives A² → 2(N/L). Also b → p, and sn becomes the sine because Δ → √(1 − t²). Thus

ψ → √[2(N/L)] sin(jπx/L).

Keeping the next order, b²(1 + k²) = p²(1 + 3k²/2 + …), so

μ = (ħ²/m)(jπ/L)²/2 + (3/2)gN/L + O(g²).

In the other limit let k → 1 at fixed μ and j, so that K diverges and the box grows. Now Δ → 1 − t², whose reciprocal integrates to artanh t, so sn u → tanh u. From (3), gA² → μ and b → √(mμ)/ħ. At a fixed distance from the zero at x = nℓ,

ψ → (−1)ⁿ √(μ/g) tanh[b(x − nℓ)].

The spacing of the zeros in units of the width 1/b is bℓ, which equals twice K and so diverges. The state becomes a train of j − 1 separated kinks of alternating sign, with half a kink at each wall.

A composition profile

Student: Where does the φ⁴ theory come in? A composition is no wave function, and nothing makes it vanish at a surface.

Lecturer: Take a model layer of a binary semiconductor alloy, of thickness L and mean mole fraction 1/2. Let φ(x) be the local mole fraction minus 1/2. Assume the free energy per unit area

F = ∫₀ᴸ [κ(φ′)²/2 − αφ²/2 + βφ⁴/4] dx,

with positive constants κ, α and β, and with no elastic or surface term. The bulk part has negative curvature at φ = 0, so the uniform alloy lies inside the spinodal. Its minima are at ±φ₀, where φ₀ = √(α/β).

Varying F at fixed mean composition makes −κφ″ − αφ + βφ³ equal to a constant Lagrange multiplier, and the boundary terms require φ′ = 0 at both faces. Consider the profiles whose multiplier is zero. Putting φ = √(2κ/β) f gives the differential equation in (5), with λ = 1/ξ² and ξ = √(κ/α).

Student: With the wrong boundary conditions, and with a constraint you haven't checked.

Lecturer: The equation does not contain x, so I may shift the solution by a quarter period:

φ = A sn(bx + K, k),   b = 2jK/L.

Both faces now sit at extrema. Each of the j segments of length ℓ has a node at its centre, about which φ is odd, so the mean of φ is zero as required. This time λ is given in place of the norm, and (7) yields

L/ξ = 2jK√(1 + k²),   A = φ₀√[2k²/(1 + k²)].   (12)

The product K√(1 + k²) increases from π/2 without bound, so profile j exists when L > jπξ, and not otherwise. That is also the condition for a small wave cos(jπx/L) to lower F, since its second-order contribution is proportional to κp² − α.

Student: Put in numbers, and keep the two routes apart.

Lecturer: Let the thickness be 20 nm, and assume the model parameters α = 10⁸ J/m³, β = 10⁹ J/m³ and κ = 4 × 10⁻¹⁰ J/m. Then ξ = 2 nm, φ₀ = 0.316 and πξ = 6.28 nm, which admits j = 1, 2 and 3. On the first route I solve (12) for k and obtain A. On the second I solve (9) for s, sum (10) at its maximum x = ℓ/2, and multiply by √(2κ/β).

j = 1: the first route gives k = 0.9932 and A = 0.3152; the second gives s = 0.6979 and A = 0.3152.

j = 2: the first route gives k = 0.7846 and A = 0.2761; the second gives s = 1.411 and A = 0.2761.

j = 3: the first route gives k = 0.2829 and A = 0.1217; the second gives s = 2.628 and A = 0.1217.

The amplitudes agree. In this model the single kink reaches 99.7 percent of φ₀, while the profile with three nodes, the closest to its threshold, reaches 38.5 percent.

What each route assumes

Student: If they agree, what does one assume that the other doesn't?

Lecturer: They share the premises of (1): one dimension, a stationary state, constant m and g > 0, a cubic nonlinearity, and hard walls with no potential between them. For the alloy these are replaced by the stated free energy, a profile depending on x alone, mean composition 1/2 and a zero multiplier.

The first route uses the absence of x from the equation to get the first integral. It uses the uniqueness theorem to exclude the double root and to continue past the turning points. The cubic term enters by making (f′)² a quartic in f, so that the quadrature is elliptic. No form is assumed for the solution, and that is why this route proves the list complete.

The second route starts from a trial form, a meromorphic function with a rectangular lattice of simple poles. It uses the cubic term to fix the order and residues of the poles, and constant coefficients to make the residual doubly periodic. Liouville's theorem then proves that the trial form is a solution. To express the sums through k, K and E, it takes as known the complex properties of sn, the two forms of θ₄ and Legendre's relation.

Student: So the second route, taken alone, leaves open whether there is a solution of some other form.

Lecturer: Yes. It constructs one solution for each j and each Ng > 0, together with all its Fourier coefficients. The first route shows that, up to a constant phase, there are no others. Taken together, they prove that every solution of (1) continues into the complex plane as a doubly periodic function, a constant multiple of the lattice sum (8).